**Local modified Becke-Johnson mixing parameter: bulk, slab and vacuum**

The program computes \(c(\mathbf r)=\alpha+\beta\bar g(\mathbf r)\), where \(\bar g\) is the Gaussian average, of width \(\sigma\), of \(|\nabla\rho|/\rho\) blended with \((1-\alpha)/\beta\) below a threshold density \(\rho_{\rm th}\). The model is a separable cosine crystal with one electron pair per cell, cut into slabs of 4 to 16 cells. The program asserts that the error of \(c\) at the slab centre stays below the derived bound, that \(c\) tends to 1 in vacuum, and that the reciprocal-space average agrees with a direct real-space sum. It also asserts the crystal gap against Mathieu characteristic values, the Becke-Roussel potential against the hydrogen atom, and the gap sensitivity against three-dimensional diagonalization. The output shows a bulk value of 1.2935 and a central error that falls from 6.3e-3 for 4 cells to 5.4e-9 for 16 cells. Without threshold and local averaging, the box average rises from 1.395 to 1.493 as vacuum is added. A rough estimate for silicon's core electrons, absent from the model, adds 0.24 to \(c\). It takes the valence density as uniform, which overstates the addition.

## Check in Python

```python
"""Local modified Becke-Johnson mixing parameter on a model insulating slab.

Result under test:
  c(r) = alpha + beta * (Gaussian average of g),
  g = (1-alpha)/beta * erfc(rho/rho_th) + |grad rho|/rho * erf(rho/rho_th).
Deep in a slab c approaches the bulk value of the SAME formula, with error
  <= beta*(delta*(1-w) + Delta*w),
where delta and Delta bound |g_slab-g_bulk| inside and outside an inner region
and w is the Gaussian weight outside that region. In vacuum c tends to 1.

Symbols: rho total density, rho_th threshold density, sigma Gaussian width,
a cell edge, V0 cosine amplitude, W vacuum level (zero = mean crystal potential
per direction). Each cubic cell holds one electron pair; the potential is a sum
of one-dimensional parts, so rho = 2 n(x) n(y) n(z). Hartree atomic units.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.special import erf, erfc, mathieu_a, mathieu_b
from pyscf import gto, scf

BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
HA_EV = const.physical_constants["Hartree energy in eV"][0]

alpha, beta = 0.488, 0.5
sigma = 0.2 / BOHR_NM
r_th = 5.0
a = 0.215 / BOHR_NM
V0 = 9.8 / HA_EV
W = 17.0 / HA_EV
P = 64                 # z points per cell
NLAT = 16              # lateral points per cell
PAD = 10               # vacuum cells on each side when solving for orbitals
VAC = 12               # vacuum cells in the periodic supercell
h = a / P


def threshold_density(radius):
    return 3 / (4 * np.pi * radius**3)


# ---------- one-dimensional crystal in plane waves ----------
def bloch(k, band, x):
    """Energy, orbital and its first two derivatives, normalized in one cell."""
    m = np.arange(-8, 9)
    q = k + 2 * np.pi * m / a
    ham = np.diag(q**2 / 2) + V0 / 2 * (np.eye(17, k=1) + np.eye(17, k=-1))
    energy, vec = np.linalg.eigh(ham)
    wave = np.exp(1j * np.outer(x, q)) / np.sqrt(a)
    coef = vec[:, band]
    return energy[band], wave @ coef, wave @ (1j*q*coef), wave @ (-q**2*coef)


def k_mesh(count=40):
    return (np.arange(count) + 0.5) * 2 * np.pi / (count * a) - np.pi / a


def filled_band(x):
    """n, n', n'' and sum |psi'|^2 of the filled lowest band, one spin."""
    total = np.zeros((4, len(x)))
    ks = k_mesh()
    for k in ks:
        _, p, p1, p2 = bloch(k, 0, x)
        total += np.array([abs(p)**2, 2*(p.conj()*p1).real,
                           2*abs(p1)**2 + 2*(p.conj()*p2).real, abs(p1)**2])
    return total / len(ks)


# ---------- z direction: finite differences, bulk and slab alike ----------
def log_slope(n):
    f = np.log(np.maximum(n, 1e-300))
    return (8*(np.roll(f, -1) - np.roll(f, 1))
            - (np.roll(f, -2) - np.roll(f, 2))) / (12 * h)


def bulk_z_density():
    z = (np.arange(P) + 0.5) * h
    base = np.diag(1/h**2 + V0*np.cos(2*np.pi*z/a)).astype(complex)
    base -= (np.eye(P, k=1) + np.eye(P, k=-1)) / (2*h**2)
    n = np.zeros(P)
    for k in k_mesh():
        ham = base.copy()
        ham[0, -1] -= np.exp(-1j*k*a) / (2*h**2)
        ham[-1, 0] -= np.exp(1j*k*a) / (2*h**2)
        n += abs(np.linalg.eigh(ham)[1][:, 0])**2 / h
    return n / len(k_mesh())


def slab_z_density(cells):
    z = (np.arange((cells + 2*PAD)*P) + 0.5)*h - PAD*a
    inside = (z > 0) & (z < cells*a)
    pot = np.where(inside, V0*np.cos(2*np.pi*z/a), W)
    energy, vec = eigh_tridiagonal(1/h**2 + pot,
                                   np.full(len(z)-1, -1/(2*h**2)),
                                   select="i", select_range=(0, cells))
    n = (vec[:, :cells]**2).sum(axis=1) / h
    return energy, n, log_slope(n)


def crop(values, cells, vac):
    start = (PAD - vac//2) * P
    return values[start:start + (cells + vac)*P]


# ---------- the algorithm: blend, then Gaussian average ----------
def density_and_slope(n_lat, s_lat, n_z, s_z):
    rho = 2*n_lat[:, None, None]*n_lat[None, :, None]*n_z[None, None, :]
    slope = np.sqrt(s_lat[:, None, None]**2 + s_lat[None, :, None]**2
                    + s_z[None, None, :]**2)
    return rho, slope


def blend(rho, slope, radius=r_th):
    u = rho / threshold_density(radius)
    return (1-alpha)/beta*erfc(u) + slope*erf(u)


def gaussian_average(field, lengths):
    ft = np.fft.fftn(field)
    for axis, length in enumerate(lengths):
        count = field.shape[axis]
        k = 2*np.pi*np.fft.fftfreq(count, length/count)
        shape = [1, 1, 1]
        shape[axis] = count
        ft = ft * np.exp(-sigma**2*k**2/2).reshape(shape)
    return np.fft.ifftn(ft).real


def direct_average(field, lengths, index):
    """The same average as an explicit real-space sum over periodic images."""
    weights = []
    for count, length, i0 in zip(field.shape, lengths, index):
        step = length / count
        dist = (np.arange(count) - i0)*step
        images = np.arange(-12, 13)*length
        gauss = np.exp(-(dist[:, None] + images)**2/(2*sigma**2)).sum(axis=1)
        weights.append(gauss*step/(np.sqrt(2*np.pi)*sigma))
    return np.einsum("i,j,k,ijk->", *weights, field, optimize=True)


def lateral(count):
    n, n1, _, _ = filled_band((np.arange(count) + 0.5)*a/count)
    return n, n1/n


# ---------- band edges of the model crystal ----------
x0 = np.array([0.0])
e_bottom = bloch(0.0, 0, x0)[0]
e_top = bloch(np.pi/a, 0, x0)[0]
e_second = bloch(np.pi/a, 1, x0)[0]
gap = e_second + 2*e_bottom - 3*e_top
unit = (np.pi/a)**2/2
qm = V0/(2*unit)
gap_mathieu = unit*(mathieu_a(1, qm) + 2*mathieu_a(0, qm) - 3*mathieu_b(1, qm))
assert abs(gap - gap_mathieu) < 1e-7 and gap > 0
ionization = W + 2*e_bottom - 3*e_top
assert ionization > 0

# ---------- bulk mixing parameter ----------
n_lat, s_lat = lateral(NLAT)
n_bz = bulk_z_density()
n_pw = filled_band((np.arange(P) + 0.5)*h)[0]
assert np.max(abs(n_bz/n_pw - 1)) < 2e-3      # second-order grid error
rho_b, slope_b = density_and_slope(n_lat, s_lat, n_bz, log_slope(n_bz))
g_b = blend(rho_b, slope_b)
c_b = alpha + beta*gaussian_average(g_b, (a, a, a))
c_bulk = c_b.mean()
c_plain = alpha + beta*slope_b.mean()
fine = density_and_slope(*lateral(2*NLAT), n_bz, log_slope(n_bz))
grid_change = abs(alpha + beta*blend(*fine).mean() - c_bulk)
assert grid_change < 1e-3

print(f"cell edge {a*BOHR_NM:.3f} nm = {a:.4f} bohr; V0 {V0*HA_EV:.1f} eV")
print(f"vacuum level W {W*HA_EV:.1f} eV; ionization {ionization*HA_EV:.3f} eV")
print(f"alpha {alpha}, beta {beta} bohr, sigma {sigma:.4f} bohr")
print(f"r_th {r_th:.1f} bohr; rho_th {threshold_density(r_th):.3e} bohr^-3")
print(f"bulk gap {gap*HA_EV:.4f} eV")
print(f"bulk density min/mean/max {rho_b.min():.5f} {rho_b.mean():.5f} "
      f"{rho_b.max():.5f} bohr^-3")
print(f"bulk mean of g {g_b.mean():.5f} bohr^-1")
print(f"bulk c with threshold {c_bulk:.6f}, without {c_plain:.6f}")
print(f"bulk c ripple (max-min) {np.ptp(c_b):.2e}")
print(f"lateral grid doubling changes bulk c by {grid_change:.1e}")
for radius in (4.0, 6.0, 7.0):
    value = alpha + beta*blend(rho_b, slope_b, radius).mean()
    print(f"bulk c for r_th = {radius:.0f} bohr: {value:.6f}")

# ---------- role of c: Becke-Roussel potential and gap sensitivity ----------
def becke_roussel(rs, lap, grad2, tau, gamma=0.8):
    curvature = (lap - 2*gamma*(tau - grad2/(4*rs)))/6
    target = 1.5*np.pi**(-2/3)*curvature*rs**(-5/3)
    lo, hi = np.full_like(rs, 1e-6), np.full_like(rs, 50.0)
    for _ in range(70):
        mid = (lo + hi)/2
        low = (1 - 2/mid)*np.exp(2*mid/3) < target
        lo, hi = np.where(low, mid, lo), np.where(low, hi, mid)
    x = (lo + hi)/2
    b = (x**3*np.exp(-x)/(8*np.pi*rs))**(1/3)
    return -(1 - np.exp(-x) - x*np.exp(-x)/2)/b


def dv_dc(rs, lap, grad2, tau):
    return (becke_roussel(rs, lap, grad2, tau)
            + 3/np.pi*np.sqrt(5/12)*np.sqrt(tau/rs))


r = np.array([0.3, 1.0, 2.5])
rs = np.exp(-2*r)/np.pi
v_h = becke_roussel(rs, (4 - 4/r)*rs, 4*rs**2, rs)
assert np.allclose(v_h, -(1 - np.exp(-2*r)*(1 + r))/r, atol=1e-8)
rs_u = np.array([1/(6*np.pi**2)])             # uniform gas with k_F = 1
zero = np.zeros(1)
uniform = dv_dc(rs_u, zero, zero, 0.6*rs_u)[0]*np.pi
assert abs(uniform) < 5e-3

M = 24
xg = np.arange(M)*a/M
n0, n1, n2, t0 = filled_band(xg)


def product(f, g, w):
    return np.einsum("i,j,k->ijk", f, g, w)


def permuted_sum(f):
    return product(f, n0, n0) + product(n0, f, n0) + product(n0, n0, f)


rs = product(n0, n0, n0)
grad2 = (product(n1, n0, n0)**2 + product(n0, n1, n0)**2
         + product(n0, n0, n1)**2)
response = dv_dc(rs, permuted_sum(n2), grad2, permuted_sum(t0))
top = abs(bloch(np.pi/a, 0, xg)[1])**2
second = abs(bloch(np.pi/a, 1, xg)[1])**2
bottom = abs(bloch(0.0, 0, xg)[1])**2
sens = ((product(second, bottom, bottom) - product(top, top, top))
        * response).sum()*(a/M)**3

mm = np.arange(-4, 4)
triples = np.array(np.meshgrid(mm, mm, mm, indexing="ij")).reshape(3, -1).T
d = triples[:, None, :] - triples[None, :, :]
cosine = V0*np.cos(2*np.pi*xg/a)
v_model = cosine[:, None, None] + cosine[None, :, None] + cosine[None, None, :]


def gap_3d(strength):
    vhat = np.fft.fftn(v_model + strength*response).real/M**3
    pot = vhat[d[..., 0], d[..., 1], d[..., 2]]
    levels = []
    for k in ((1, 1, 1), (1, 0, 0)):
        q = np.pi/a*(np.array(k) + 2*triples)
        levels.append(np.linalg.eigvalsh(pot + np.diag((q**2).sum(1)/2)))
    return levels[1][1] - levels[0][0]


assert abs(gap_3d(0.0) - gap) < 1e-5
sens_fd = (gap_3d(0.01) - gap_3d(-0.01))/0.02
assert abs(sens_fd - sens) < 0.01*abs(sens) + 1e-4
print(f"uniform gas: (dv/dc)/(k_F/pi) = {uniform:.2e}")
print(f"dE_gap/dc: first order {sens*HA_EV:.4f} eV, "
      f"diagonalization {sens_fd*HA_EV:.4f} eV")

# ---------- slabs of growing thickness ----------
print("cells, half-thickness/sigma, c(centre)-c(bulk), outer-layer part, bound")
sizes = (4, 6, 8, 12, 16)
errors, bounds = [], []
for cells in sizes:
    energy, n_full, s_full = slab_z_density(cells)
    slab_gap = (min(energy[0] + e_second + e_bottom, energy[cells] + 2*e_bottom)
                - energy[cells-1] - 2*e_top)
    assert slab_gap > 0                       # the assumed filling is the ground state
    rho, slope = density_and_slope(n_lat, s_lat, crop(n_full, cells, VAC),
                                   crop(s_full, cells, VAC))
    g = blend(rho, slope)
    box = (a, a, (cells + VAC)*a)
    c = alpha + beta*gaussian_average(g, box)
    mid = (VAC//2 + cells//2)*P
    error = c[0, 0, mid] - c_b[0, 0, 0]
    diff = g - np.tile(g_b, (1, 1, cells + VAC))
    worst = abs(diff).max(axis=(0, 1))
    candidates = []
    for skin in range(1, cells//2):
        lo, hi = (VAC//2 + skin)*P, (VAC//2 + cells - skin)*P
        left, right = (mid + 0.5 - lo)*h, (hi - mid - 0.5)*h
        w = (erfc(left/(np.sqrt(2)*sigma)) + erfc(right/(np.sqrt(2)*sigma)))/2
        outside = max(worst[:lo].max(), worst[hi:].max())
        candidates.append(beta*(worst[lo:hi].max()*(1-w) + outside*w))
    bound = min(candidates)
    assert abs(error) <= bound*1.001 + 1e-12
    outer = diff.copy()
    outer[:, :, (VAC//2 + 1)*P:(VAC//2 + cells - 1)*P] = 0
    outer_part = beta*gaussian_average(outer, box)[0, 0, mid]
    errors.append(error)
    bounds.append(bound)
    print(f"{cells:3d} {cells*a/2/sigma:6.3f} {error:11.3e} "
          f"{outer_part:11.3e} {bound:10.3e}")
assert abs(errors[-1]) < 1e-4 and bounds[-1] < 0.1*bounds[0]
print(f"bulk gap shift if c were off by the centre error everywhere: {sizes[0]} cells "
      f"{sens*errors[0]*HA_EV*1e3:.3f} meV, {sizes[-1]} cells "
      f"{sens*errors[-1]*HA_EV*1e3:.2e} meV")

# The loop leaves the thickest slab in place for the remaining checks.
for index in ((0, 0, mid), (2, 7, VAC//2*P)):
    direct = alpha + beta*direct_average(g, box, index)
    assert abs(direct - c[index]) < 1e-9
print(f"thickest slab {cells*a*BOHR_NM:.3f} nm; its gap {slab_gap*HA_EV:.4f} eV")
profile = c.mean(axis=(0, 1))
depth = (np.arange(len(profile)) + 0.5)*h - VAC//2*a
for place in (-1.0, -0.6, -0.3, 0.0, 0.2, 0.4, 0.6, 0.8, 1.2):
    value = np.interp(place/BOHR_NM, depth, profile)
    print(f"c at depth {place:5.1f} nm: {value:.6f}")
half = (depth > 0) & (depth < cells*a/2)
bad = depth[half][abs(profile[half] - c_bulk) > 1e-3]
recovery = bad.max() if len(bad) else 0.0
print(f"|c-c_bulk| < 0.001 below depth {recovery*BOHR_NM:.3f} nm "
      f"= {recovery/sigma:.2f} sigma")
assert abs(profile[0] - 1) < 1e-5
print(f"mid-vacuum c - 1 = {profile[0]-1:.2e}")

# ---------- what happens without the threshold ----------
probe = (PAD - 4)*P
kappa = np.sqrt(2*(W - energy[:cells]))
tail = abs(s_full[probe])
assert 2*kappa.min()*0.999 < tail < 2*kappa.max()*1.001
print(f"vacuum |n'/n| 4 cells out {tail:.4f} bohr^-1; "
      f"2 kappa of top level {2*kappa.min():.4f}")
averages = []
for vac in (4, 8, 12):
    rho_v, slope_v = density_and_slope(n_lat, s_lat, crop(n_full, cells, vac),
                                       crop(s_full, cells, vac))
    averages.append(alpha + beta*slope_v.mean())
    print(f"unthresholded cell-average c, vacuum {vac*a*BOHR_NM:.2f} nm: "
          f"{averages[-1]:.5f}")
    if vac == 8:
        c8 = alpha + beta*gaussian_average(blend(rho_v, slope_v),
                                          (a, a, (cells + vac)*a))
        vacuum_change = abs(c8[0, 0, (vac//2 + cells//2)*P] - c[0, 0, mid])
assert averages[0] < averages[1] < averages[2]
assert vacuum_change < 1e-9
print(f"local centre c changes by {vacuum_change:.1e} from 8 to 12 vacuum cells")

# ---------- sizes of neglected effects ----------
a_si = 0.543/BOHR_NM                         # rough lattice constant of silicon
ripple = np.exp(-(2*np.pi*np.sqrt(3)/a_si*sigma)**2/2)
print(f"ripple factor, lattice {a_si*BOHR_NM:.3f} nm, G(111): {ripple:.2e}")
mol = gto.M(atom="Si 0 0 0", basis="cc-pvdz", spin=2, verbose=0)
mf = scf.ROHF(mol).run()
assert mf.converged
rad = np.geomspace(1e-4, 10, 3000)
direction = np.ones(3)/np.sqrt(3)
ao = mol.eval_gto("GTOval_sph_deriv1", rad[:, None]*direction)
orb = ao @ mf.mo_coeff[:, :5]
core = 2*(orb[0]**2).sum(axis=1)
core_slope = 4*(orb[0]*np.einsum("d,dri->ri", direction, orb[1:])).sum(axis=1)


def radial_integral(f):
    y = 4*np.pi*rad**3*f                      # extra rad: logarithmic grid
    return np.sum((y[1:] + y[:-1])/2*np.diff(np.log(rad)))


core_count = radial_integral(core)
assert abs(core_count - 10) < 0.1
valence = rho_b.mean()
core_g = radial_integral(abs(core_slope)/(core + valence))/(4/valence)
print(f"Si core electrons, ROHF/cc-pVDZ: {core_count:.4f}")
print(f"rough core addition to mean g {core_g:.3f} bohr^-1, to c {beta*core_g:.3f}")
print(f"its first-order gap effect in this model {sens*beta*core_g*HA_EV:.3f} eV")
print("all assertions hold")
```

Running it gives:

```
cell edge 0.215 nm = 4.0629 bohr; V0 9.8 eV
vacuum level W 17.0 eV; ionization 5.478 eV
alpha 0.488, beta 0.5 bohr, sigma 3.7795 bohr
r_th 5.0 bohr; rho_th 1.910e-03 bohr^-3
bulk gap 1.1161 eV
bulk density min/mean/max 0.00107 0.02982 0.18587 bohr^-3
bulk mean of g 1.61096 bohr^-1
bulk c with threshold 1.293482, without 1.295111
bulk c ripple (max-min) 1.22e-08
lateral grid doubling changes bulk c by 7.3e-05
bulk c for r_th = 4 bohr: 1.285344
bulk c for r_th = 6 bohr: 1.294994
bulk c for r_th = 7 bohr: 1.295114
uniform gas: (dv/dc)/(k_F/pi) = 6.00e-04
dE_gap/dc: first order 9.5959 eV, diagonalization 9.5959 eV
cells, half-thickness/sigma, c(centre)-c(bulk), outer-layer part, bound
  4  2.150   6.278e-03   5.696e-03  2.758e-01
  6  3.225   6.570e-04   4.849e-04  3.833e-02
  8  4.300   3.711e-05   1.151e-05  9.638e-03
 12  6.450   3.344e-07   2.425e-10  7.613e-04
 16  8.600   5.427e-09   6.282e-17  2.688e-05
bulk gap shift if c were off by the centre error everywhere: 4 cells 60.240 meV, 16 cells 5.21e-05 meV
thickest slab 3.440 nm; its gap 1.2046 eV
c at depth  -1.0 nm: 1.000001
c at depth  -0.6 nm: 1.001705
c at depth  -0.3 nm: 1.050414
c at depth   0.0 nm: 1.229045
c at depth   0.2 nm: 1.294260
c at depth   0.4 nm: 1.297341
c at depth   0.6 nm: 1.294057
c at depth   0.8 nm: 1.293524
c at depth   1.2 nm: 1.293483
|c-c_bulk| < 0.001 below depth 0.549 nm = 2.75 sigma
mid-vacuum c - 1 = 6.05e-10
vacuum |n'/n| 4 cells out 2.1084 bohr^-1; 2 kappa of top level 2.0412
unthresholded cell-average c, vacuum 0.86 nm: 1.39462
unthresholded cell-average c, vacuum 1.72 nm: 1.45265
unthresholded cell-average c, vacuum 2.58 nm: 1.49266
local centre c changes by 0.0e+00 from 8 to 12 vacuum cells
ripple factor, lattice 0.543 nm, G(111): 3.24e-04
Si core electrons, ROHF/cc-pVDZ: 10.0000
rough core addition to mean g 0.478 bohr^-1, to c 0.239
its first-order gap effect in this model 2.295 eV
all assertions hold
```
